# Combining two film-thickness readings with a shared scale error: verification in Python

```python
"""
Two readings y1, y2 of one film thickness have independent relative errors a
and a shared relative scale error b. Result under test: a covariance matrix
built from measured values gives the least-squares estimate
  x = a^2 y1 y2 (y1+y2) / [a^2 (y1^2+y2^2) + b^2 (y1-y2)^2],
which lies below both readings if their ratio exceeds 1 + a^2/b^2.
A scale error attached to the common true value does not cause this shift.
L is the photoelectron attenuation length; r is the normalized intensity ratio.
All thicknesses are in nm.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize
from scipy.stats import chi2 as chi2_distribution, norm

y = np.array([1.5, 1.0])
a, b = 0.10, 0.20
L = 3.0
ones = np.ones(2)
J = np.ones((2, 2))


def gls(values, covariance):
    """Estimate, standard error, weights and chi-square for a common value."""
    solved = np.linalg.solve(covariance, ones)
    weights = solved / solved.sum()
    estimate = weights @ values
    residual = values - estimate
    chi_square = residual @ np.linalg.solve(covariance, residual)
    return estimate, np.sqrt(1 / solved.sum()), weights, chi_square


def measured_covariance(values, independent=a, shared=b):
    return (np.diag((independent * values)**2)
            + shared**2 * np.outer(values, values))


def closed_form(y1, y2, independent, shared):
    top = independent**2 * y1 * y2 * (y1 + y2)
    bottom = (independent**2 * (y1**2 + y2**2)
              + shared**2 * (y1 - y2)**2)
    return top / bottom


# Measured-value covariance, and the condition for leaving the interval
V = measured_covariance(y)
x_naive, sd_naive, w_naive, chi_naive = gls(y, V)
assert abs(x_naive - closed_form(*y, a, b)) < 1e-12
assert x_naive < y.min() and round(x_naive, 2) == 0.88
correlation = V[0, 1] / np.sqrt(V[0, 0] * V[1, 1])
sigma_ratio = np.sqrt(V[1, 1] / V[0, 0])
assert correlation > sigma_ratio and w_naive[0] < 0


def excess_over_low_reading(high):
    pair = np.array([high, 1.0])
    return gls(pair, measured_covariance(pair))[0] - 1.0


threshold = brentq(excess_over_low_reading, 1.05, 1.45)
assert abs(threshold - (1 + a**2 / b**2)) < 1e-9

# Shared factor placed on the readings or on the prediction
s = a * y
m = np.sum(y / s**2) / np.sum(1 / s**2)
Q = (y[0] - y[1])**2 / np.sum(s**2)
f = 1 / (1 + b**2 * Q)


def cost_scaled_readings(p):
    return np.sum(((p[1] * y - p[0]) / s)**2) + ((p[1] - 1) / b)**2


def cost_scaled_prediction(p):
    return np.sum(((y - p[1] * p[0]) / s)**2) + ((p[1] - 1) / b)**2


options = {"xatol": 1e-9, "fatol": 1e-12, "maxiter": 4000, "maxfev": 4000}
fit_readings = minimize(cost_scaled_readings, [1.2, 1.0],
                        method="Nelder-Mead", options=options)
fit_prediction = minimize(cost_scaled_prediction, [1.2, 0.9],
                          method="Nelder-Mead", options=options)
assert np.allclose(fit_readings.x, [x_naive, f], atol=2e-5)
assert abs(f * m - x_naive) < 1e-12
assert abs(fit_readings.fun - chi_naive) < 1e-7
assert np.allclose(fit_prediction.x, [m, 1.0], atol=2e-5)
assert abs(fit_prediction.fun - Q) < 1e-7

# Covariance evaluated at the common fitted value
x_fixed = x_naive
x_common = x_naive
for _ in range(5):
    x_fixed, sd_fixed, _, _ = gls(y, np.diag(s**2) + b**2 * x_fixed**2 * J)
    x_common = gls(y, x_common**2 * (a**2 * np.eye(2) + b**2 * J))[0]
x_common, sd_common, w_common, chi_common = gls(
    y, x_common**2 * (a**2 * np.eye(2) + b**2 * J))
assert abs(x_fixed - m) < 1e-12
assert abs(x_common - y.mean()) < 1e-12
assert abs(sd_common - x_common * np.sqrt(a**2 / 2 + b**2)) < 1e-12
x_log = np.exp(gls(np.log(y), a**2 * np.eye(2) + b**2 * J)[0])
assert abs(x_log - np.sqrt(y.prod())) < 1e-12
p_value = chi2_distribution.sf(chi_common, 1)

# Bias by quadrature over independent errors; the shared factor averages to one
nodes, node_weights = np.polynomial.hermite_e.hermegauss(30)
node_weights = node_weights / node_weights.sum()


def relative_bias(independent, shared):
    total = 0.0
    for z1, p1 in zip(nodes, node_weights):
        for z2, p2 in zip(nodes, node_weights):
            pair = 1 + independent * np.array([z1, z2])
            estimate = gls(pair, measured_covariance(
                pair, independent, shared))[0]
            total += p1 * p2 * estimate
    return total - 1


bias_naive = relative_bias(a, b)
bias_fixed = relative_bias(a, 0.0)
assert abs(relative_bias(0.02, 0.04) / -(0.02**2 + 0.04**2) - 1) < 0.02
assert abs(relative_bias(0.02, 0.0) / -(0.02**2) - 1) < 0.02

# Repeated measurements of a known thickness
rng = np.random.default_rng(12)
trials = 200000
truth = y.mean()
scale = 1 + b * rng.standard_normal((trials, 1))
samples = truth * scale * (1 + a * rng.standard_normal((trials, 2)))
matrices = b**2 * samples[:, :, None] * samples[:, None, :]
matrices[:, [0, 1], [0, 1]] += (a * samples)**2
solutions = np.linalg.solve(matrices, np.ones((trials, 2, 1)))[:, :, 0]
estimates = np.sum(solutions * samples, axis=1) / solutions.sum(axis=1)
sample_error = estimates.std() / np.sqrt(trials)
assert abs(estimates.mean() - truth * (1 + bias_naive)) < 4 * sample_error
equal_means = samples.mean(axis=1)
equal_error = equal_means.std() / np.sqrt(trials)
assert abs(equal_means.mean() - truth) < 4 * equal_error
fraction_below = np.mean(estimates < samples.min(axis=1))
probability_below = 2 * norm.sf(
    (threshold - 1) / (a * np.sqrt(1 + threshold**2)))
fraction_error = np.sqrt(probability_below * (1 - probability_below) / trials)
assert abs(fraction_below - probability_below) < 4 * fraction_error

# Photoemission thickness formula tested against attenuation integrals
ratios = []
for depth in y:
    oxide = quad(lambda z: np.exp(-z / L), 0, depth)[0]
    substrate = quad(lambda z: np.exp(-z / L), depth, np.inf)[0]
    ratios.append(oxide / substrate)
ratios = np.array(ratios)
assert np.allclose(L * np.log1p(ratios), y, atol=1e-7)
assert np.allclose((1 + b) * L * np.log1p(ratios) / y, 1 + b, atol=1e-7)

# Sizes of neglected effects
reference_error = 0.10
reference_shift = L * np.log1p(ratios / (1 + reference_error)) / y - 1
roughness = 0.3
mean_attenuation = np.sum(
    node_weights * np.exp(-(x_common + roughness * nodes) / L))
roughness_shift = -L * np.log(mean_attenuation) - x_common
assert abs(roughness_shift + roughness**2 / (2 * L)) < 1e-9
inverse_mean = (quad(lambda z: norm.pdf(z) / (1 + b * z), -3, 3)[0]
                / quad(norm.pdf, -3, 3)[0])
inverse_shift = x_common * (inverse_mean - 1)
a_enlarged = a * np.sqrt(chi_common)
V_enlarged = x_common**2 * (a_enlarged**2 * np.eye(2) + b**2 * J)
x_enlarged, sd_enlarged, _, chi_enlarged = gls(y, V_enlarged)
assert abs(chi_enlarged - 1) < 1e-12
x_naive_enlarged = gls(y, measured_covariance(y, a_enlarged, b))[0]
to_angstrom = constants.nano / constants.angstrom

print(f"Readings: {y[0]:.2f}, {y[1]:.2f} nm")
print(f"Independent, shared relative errors: {100*a:.0f}, {100*b:.0f} %")
print(f"Attenuation length, rough input: {L:.1f} nm")
print(f"Normalized intensity ratios: {ratios[0]:.4f}, {ratios[1]:.4f} (no unit)")
print(f"Measured-value V11, V22, V12: {V[0,0]:.4f}, {V[1,1]:.4f}, {V[0,1]:.4f} nm^2")
print(f"Correlation, sigma2/sigma1: {correlation:.4f}, {sigma_ratio:.4f} (no unit)")
print(f"Measured-value weights: {w_naive[0]:.4f}, {w_naive[1]:.4f} (no unit)")
print(f"Measured-value estimate: {x_naive:.4f} nm = {x_naive*to_angstrom:.2f} angstrom")
print(f"Its stated standard error: {sd_naive:.4f} nm")
print(f"Its chi-square: {chi_naive:.4f} (no unit)")
print(f"Reading-ratio threshold: {threshold:.4f} (no unit)")
print(f"Fixed independent errors s1, s2: {s[0]:.3f}, {s[1]:.3f} nm")
print(f"Disagreement Q: {Q:.4f} (no unit)")
print(f"Factor f applied to readings: {f:.4f} (no unit)")
print(f"Scale on prediction, estimate: {x_fixed:.4f} nm")
print(f"Scale on prediction, standard error: {sd_fixed:.4f} nm")
print(f"Common-value weights: {w_common[0]:.4f}, {w_common[1]:.4f} (no unit)")
print(f"Common-value estimate: {x_common:.4f} nm = {x_common*to_angstrom:.2f} angstrom")
print(f"Common-value standard error: {sd_common:.4f} nm")
print(f"Common-value chi-square: {chi_common:.4f} (no unit)")
print(f"Chi-square tail probability: {100*p_value:.3f} %")
print(f"Logarithmic-model estimate: {x_log:.4f} nm")
print(f"Measured-value recipe bias, quadrature: {100*bias_naive:.2f} %")
print(f"Measured-value recipe bias, leading law: {-100*(a**2+b**2):.2f} %")
print(f"Fixed-error recipe bias, quadrature: {100*bias_fixed:.2f} %")
print(f"Simulation: {trials} pairs, true thickness {truth:.2f} nm")
print(f"Simulated measured-value mean: {estimates.mean():.4f} nm")
print(f"Simulated equal-weight mean: {equal_means.mean():.4f} nm")
print(f"Recipe below both, simulated: {100*fraction_below:.2f} %")
print(f"Recipe below both, predicted: {100*probability_below:.2f} %")
print(f"Assumed thick-sample ratio error: {100*reference_error:.0f} %")
print(f"Resulting reading shifts: {100*reference_shift[0]:.2f}, {100*reference_shift[1]:.2f} %")
print(f"Assumed thickness variation, rms: {roughness:.2f} nm")
print(f"Thickness-variation shift: {roughness_shift:.4f} nm")
print(f"Inverse-scale mean shift, cut at 3 sigma: {inverse_shift:.4f} nm")
print(f"Independent error needed for chi-square 1: {100*a_enlarged:.2f} %")
print(f"Common-value result then: {x_enlarged:.4f} +/- {sd_enlarged:.4f} nm")
print(f"Measured-value estimate then: {x_naive_enlarged:.4f} nm")
print("checks complete")
```

Output:

```
Readings: 1.50, 1.00 nm
Independent, shared relative errors: 10, 20 %
Attenuation length, rough input: 3.0 nm
Normalized intensity ratios: 0.6487, 0.3956 (no unit)
Measured-value V11, V22, V12: 0.1125, 0.0500, 0.0600 nm^2
Correlation, sigma2/sigma1: 0.8000, 0.6667 (no unit)
Measured-value weights: -0.2353, 1.2353 (no unit)
Measured-value estimate: 0.8824 nm = 8.82 angstrom
Its stated standard error: 0.2183 nm
Its chi-square: 5.8824 (no unit)
Reading-ratio threshold: 1.2500 (no unit)
Fixed independent errors s1, s2: 0.150, 0.100 nm
Disagreement Q: 7.6923 (no unit)
Factor f applied to readings: 0.7647 (no unit)
Scale on prediction, estimate: 1.1538 nm
Scale on prediction, standard error: 0.2453 nm
Common-value weights: 0.5000, 0.5000 (no unit)
Common-value estimate: 1.2500 nm = 12.50 angstrom
Common-value standard error: 0.2652 nm
Common-value chi-square: 8.0000 (no unit)
Chi-square tail probability: 0.468 %
Logarithmic-model estimate: 1.2247 nm
Measured-value recipe bias, quadrature: -4.45 %
Measured-value recipe bias, leading law: -5.00 %
Fixed-error recipe bias, quadrature: -0.99 %
Simulation: 200000 pairs, true thickness 1.25 nm
Simulated measured-value mean: 1.1941 nm
Simulated equal-weight mean: 1.2495 nm
Recipe below both, simulated: 11.73 %
Recipe below both, predicted: 11.83 %
Assumed thick-sample ratio error: 10 %
Resulting reading shifts: -7.29, -7.83 %
Assumed thickness variation, rms: 0.30 nm
Thickness-variation shift: -0.0150 nm
Inverse-scale mean shift, cut at 3 sigma: 0.0552 nm
Independent error needed for chi-square 1: 28.28 %
Common-value result then: 1.2500 +/- 0.3536 nm
Measured-value estimate then: 1.1111 nm
checks complete
```
